# Effective density of states and intrinsic density under strain

## 1. Premises and conventions

- The strain tensor $\varepsilon$ is homogeneous and diagonal along the cube axes; tension is positive. The dilatation is $\theta=\varepsilon_{xx}+\varepsilon_{yy}+\varepsilon_{zz}$.
- The carriers are in equilibrium at temperature $T$ with Fermi level $\mu$, which lies many $kT$ inside the gap. Electrons then have occupation $e^{-(E-\mu)/kT}$ and holes $e^{-(\mu-E)/kT}$.
- The conduction band has $M$ equivalent parabolic valleys. Strain shifts valley $i$ rigidly by $\delta E_i$ and leaves its masses unchanged.
- The valence band top consists of three $p$-like orbitals times two spin states. All six states share one scalar hole mass $m_v$, independent of strain.
- All energies are electron energies. The valley shifts $\delta E_i$ and the shifts of the $p$-like orbitals before spin-orbit coupling are linear in strain.
- The subscript 0 marks the unstrained crystal. $E_c$ and $E_v$ are its band edges, and $E_{g0}=E_c-E_v$.

## 2. Electrons in shifted valleys

Valley $i$ has the dispersion

$$E=E_c+\delta E_i+\frac{\hbar^2}{2}\left(\frac{k_1^2}{m_1}+\frac{k_2^2}{m_2}+\frac{k_3^2}{m_3}\right).$$

Each direction contributes the Gaussian integral

$$\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,e^{-\hbar^2k^2/2mkT}=\left(\frac{mkT}{2\pi\hbar^2}\right)^{1/2}.$$

With two spin states, one valley therefore holds

$$n_i=N_1\,e^{-(E_c+\delta E_i-\mu)/kT},\qquad N_1=2\,(m_1m_2m_3)^{1/2}\left(\frac{kT}{2\pi\hbar^2}\right)^{3/2}.$$

The prefactor $N_1$ is the same for all valleys, because they are equivalent and keep their masses. Put $N_c=MN_1$ and sum:

$$n=N_c\,e^{-(E_c-\mu)/kT}\,S_c,\qquad S_c=\frac1M\sum_{i=1}^{M}e^{-\delta E_i/kT}.$$

Strain thus multiplies $N_c e^{-E_c/kT}$ by $S_c$.

## 3. Logarithm of the valley sum

Write $\delta E_i=\langle\delta E\rangle+\eta_i$, where $\langle\cdot\rangle$ is the average over valleys, so that $\langle\eta\rangle=0$. The mean factors out:

$$S_c=e^{-\langle\delta E\rangle/kT}\left[1+\frac{\langle\eta^2\rangle}{2(kT)^2}+O(\eta^3)\right].$$

The term linear in $\eta$ has dropped out. Since $\langle\eta^2\rangle=\operatorname{var}(\delta E)$,

$$\ln S_c=-\frac{\langle\delta E\rangle}{kT}+\frac{\operatorname{var}(\delta E)}{2(kT)^2}+O(\eta^3).$$

The common shift acts in first order, the splitting in second order.

## 4. Density of states referred to the lowest edge

Let $\delta E_{\min}$ be the smallest shift. Counting energy from the lowest edge defines $N_c^*$:

$$n=N_c^*\,e^{-(E_c+\delta E_{\min}-\mu)/kT},\qquad N_c^*=\frac{N_c}{M}\sum_i e^{-(\delta E_i-\delta E_{\min})/kT}.$$

The $M_{\rm low}$ valleys at the lowest edge contribute 1 each. Every other term vanishes when its distance from that edge becomes large compared with $kT$. Hence

$$N_c^*\to\frac{M_{\rm low}}{M}\,N_c .$$

This limit concerns the prefactor; the shift $\delta E_{\min}$ of the edge stands separately in the exponential.

## 5. Valley shifts for a (001) layer

Take $M=6$, with two valleys on each cube axis. For a valley on axis $i$, the deformation potentials $\Xi_d$ and $\Xi_u$ are defined by

$$\delta E_i=\Xi_d\,\theta+\Xi_u\,\varepsilon_{ii}.$$

Since $\langle\varepsilon_{ii}\rangle=\theta/3$, the mean shift is $(\Xi_d+\Xi_u/3)\,\theta$.

For equal in-plane strains set $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon_\parallel$ and define the shear $s=\varepsilon_\parallel-\varepsilon_{zz}$. Then

$$\varepsilon_\parallel-\frac{\theta}{3}=\frac{s}{3},\qquad \varepsilon_{zz}-\frac{\theta}{3}=-\frac{2s}{3}.$$

The deviations from the mean are $\eta_x=\eta_y=\Xi_us/3$ and $\eta_z=-2\Xi_us/3$. With $u=\Xi_us/kT$ the shear part of the valley sum is

$$\sigma_c=\frac13\left(e^{2u/3}+2e^{-u/3}\right).$$

The variance is

$$\operatorname{var}(\delta E)=\frac13\left(\frac49+\frac19+\frac19\right)\Xi_u^2s^2=\frac29\,\Xi_u^2s^2,$$

so $\ln\sigma_c=u^2/9+O(u^3)$.

For $u>0$ the two $z$ valleys are lowest, and

$$\frac{N_c^*}{N_c}=\frac{1+2e^{-u}}{3}\;\to\;\frac13\qquad(u\to\infty).$$

## 6. Holes in the split valence multiplet

**Hamiltonian.** Orbital $i$ shifts by $a_v\theta+3b(\varepsilon_{ii}-\theta/3)$, which defines the deformation potentials $a_v$ and $b$. The shear part is $bs$ for the $x$ and $y$ orbitals and $-2bs$ for the $z$ orbital. With dimensionless angular momentum operators, $L=1$ and $S=1/2$, the Hamiltonian at $k=0$, counted from $E_v+a_v\theta$, is

$$H=bs\,(3L_z^2-2)+\frac{2\Delta}{3}\,\mathbf L\cdot\mathbf S-\frac{\Delta}{3}.$$

Without shear, $\mathbf L\cdot\mathbf S=1/2$ for $J=3/2$ and $-1$ for $J=1/2$. This gives a quartet at 0 and a doublet at $-\Delta$, so $\Delta$ is the spin-orbit splitting.

**Eigenvalues.** $H$ commutes with $J_z$. Let $t=-bs$. The state $|L_z=1,\uparrow\rangle$ is alone at $J_z=3/2$ and has energy $-t$. For $J_z=1/2$ the basis $|0,\uparrow\rangle,|1,\downarrow\rangle$ gives

$$\begin{pmatrix}2t-\Delta/3&\sqrt2\,\Delta/3\\ \sqrt2\,\Delta/3&-t-2\Delta/3\end{pmatrix}.$$

Its trace is $t-\Delta$ and its determinant is $-2t^2-t\Delta$. The eigenvalues are therefore

$$E_\pm=\frac{t-\Delta\pm\sqrt{\Delta^2+2\Delta t+9t^2}}{2}.$$

Time reversal gives the same three energies for negative $J_z$.

**Hole density.** The kinetic energy is a multiple of the unit matrix, so each eigenvalue carries its own parabola with mass $m_v$. The Gaussian integral of Section 2 gives every state the same prefactor. Relative to the unstrained crystal, $p\,e^{\mu/kT}$ is multiplied by $e^{a_v\theta/kT}\sigma_v$, with

$$\sigma_v=\frac{e^{-t/kT}+e^{E_+/kT}+e^{E_-/kT}}{2+e^{-\Delta/kT}}.$$

**Weak shear.** Expand the root for $|t|\ll\Delta$:

$$E_+=t+\frac{2t^2}{\Delta}+O(t^3),\qquad E_-=-\Delta-\frac{2t^2}{\Delta}+O(t^3).$$

Let $\tau=t/kT$ and $x=\Delta/kT$. To second order in $\tau$ the three exponentials are

$$1-\tau+\frac{\tau^2}{2},\qquad 1+\tau+\frac{\tau^2}{2}+\frac{2\tau^2}{x},\qquad e^{-x}\left(1-\frac{2\tau^2}{x}\right).$$

The linear terms cancel in the sum, which leaves

$$\ln\sigma_v=g(x)\,\tau^2+O(\tau^3),\qquad g(x)=\frac{1+2(1-e^{-x})/x}{2+e^{-x}}.$$

## 7. Intrinsic density

In the undoped neutral crystal $n=p=n_i$, so $n_i^2=np$ and $\mu$ cancels. The dilatation enters through the combination

$$A=\Xi_d+\frac{\Xi_u}{3}-a_v .$$

For the six valleys and equal in-plane strains of Section 5, with the valence model of Section 6, the result is

$$\boxed{\frac{n_i^2}{n_{i0}^2}=e^{-A\theta/kT}\,\sigma_c\,\sigma_v}$$

and for weak shear

$$\ln\frac{n_i^2}{n_{i0}^2}=-\frac{A\theta}{kT}+\left[\frac{\Xi_u^2}{9}+g(x)\,b^2\right]\frac{s^2}{(kT)^2}+O(s^3).$$

The logarithm is linear in the dilatation and starts quadratically in the shear. The bracket is positive, so weak shear of either sign raises $n_i$ at fixed $\theta$.

**The missing linear term follows from cubic symmetry.** Suppose only that $\ln n_i^2$ is differentiable at $\varepsilon=0$, now for a general strain tensor. Its linear part is $\sum_{ij}\Lambda_{ij}\varepsilon_{ij}$ with symmetric $\Lambda$. Rotating the strain by a symmetry operation of the crystal leaves $n_i$ unchanged, so $\Lambda$ is invariant under that operation.

- A half-turn about $z$ reverses $\Lambda_{xz}$ and $\Lambda_{yz}$, so both vanish.
- A half-turn about $x$ reverses $\Lambda_{xy}$, so it vanishes.
- A threefold rotation about [111] permutes the axes, so $\Lambda_{xx}=\Lambda_{yy}=\Lambda_{zz}$.

The linear part is thus proportional to $\theta$. This argument does not need the common hole mass.

## 8. Illustration: strained Si on relaxed Si$_{1-y}$Ge$_y$

**Data.** A coherent (001) silicon layer lies on a relaxed buffer with $y=$ 0.2 at 300 K. Compiled values for silicon are:

- gap $E_{g0}=$ 1.12 eV (Wing 2021);
- spin-orbit splitting $\Delta=$ 0.044 eV (Ioffe Institute);
- $C_{11}=$ 165.64 GPa and $C_{12}=$ 63.94 GPa (Oses 2018, temperature not stated, used here at the layer temperature).

The remaining parameters are assumed, so the results are those of a model layer:

- in-plane strain $\varepsilon_\parallel=fy$ with assumed $f=$ 0.04;
- assumed $\Xi_u=$ 9 eV, $A=$ 1.5 eV and $b=$ −2 eV.

**Strain.** The free surface requires $\sigma_{zz}=C_{11}\varepsilon_{zz}+2C_{12}\varepsilon_\parallel=0$. Hence

$$\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\,\varepsilon_\parallel,\qquad \theta=2\varepsilon_\parallel\left(1-\frac{C_{12}}{C_{11}}\right),\qquad s=\varepsilon_\parallel\left(1+\frac{2C_{12}}{C_{11}}\right).$$

| Quantity | Value |
|---|---|
| $\varepsilon_\parallel$ | 0.00800 |
| $\varepsilon_{zz}$ | −0.00618 |
| $\theta$ | 0.00982 |
| $s$ | 0.0142 |
| valley splitting $\Xi_us$ | 128 meV |
| $kT$ | 25.9 meV |
| $t=-bs$ | 28.4 meV |
| $E_+$ | 46.2 meV |
| $E_-$ | −61.8 meV |

**Factors.**

| Factor | Value |
|---|---|
| dilatation, $e^{-A\theta/kT}$ | 0.566 |
| valley shear, $\sigma_c$ | 9.08 |
| valence shear, $\sigma_v$ | 2.93 |
| product, $n_i^2/n_{i0}^2$ | 15.0 |

The intrinsic density rises by the factor $n_i/n_{i0}=$ 3.88. The dilatation alone would lower it; the shear outweighs this.

**The same result from the edges.** The lowest conduction edge is the $z$ pair and the highest valence edge is $E_+$, so the gap between the edges is

$$E_g^*=E_{g0}+A\theta-\frac23\,\Xi_us-E_+ .$$

This equals 1.00 eV. The density of states referred to the lowest conduction edge is $N_c^*/N_c=$ 0.338, close to the limit $1/3$. For the valence band, with $N_v$ and $N_v^*$ each referred to the highest edge,

$$\frac{N_v^*}{N_v}=\frac{1+e^{-(E_++t)/kT}+e^{-(E_+-E_-)/kT}}{2+e^{-\Delta/kT}},$$

which is 0.491. The product

$$\frac{N_c^*N_v^*}{N_cN_v}\,e^{-(E_g^*-E_{g0})/kT}$$

reproduces $n_i^2/n_{i0}^2=$ 15.0. Inserting the new gap while keeping the old $N_c$ and $N_v$ would give 90.6 instead, which is too large because it counts the states left behind by the splitting as if they had moved with the edges.

**Weak-shear formula.** Here $u=$ 4.94 exceeds 1, so the shear is not weak on the scale of $kT$. The quadratic term gives 3.79 for $\ln(\sigma_c\sigma_v)$, whereas the full sums give 3.28. The boxed expression is therefore the one used for the stated density: $n_i=$ 3.88 $n_{i0}$.